## Appendix: Two derivations of the Gibbs phase rule

### 1. Statement and conventions

A body in equilibrium contains $P$ homogeneous phases, labelled $\alpha = 1,\dots,P$. The amounts that describe phase $\alpha$ are collected in the vector

$$X^\alpha = (S^\alpha, V^\alpha, N_1^\alpha,\dots,N_C^\alpha, Z_1^\alpha,\dots,Z_m^\alpha).$$

Here $S$ is the entropy, $V$ the volume and $N_i$ the amount of component $i$ in moles. The $Z_k$ are extensive coordinates of $m$ further kinds of work, with work terms $Y_k\,dZ_k$. When species react, the $N_i$ stand for independent conserved amounts. Their number $C$ is then the number of species minus the number of independent reactions, and the energy of each phase is the one already minimised over the reactions.

The potentials conjugate to these amounts are

$$\Phi = (T, -p, \mu_1,\dots,\mu_C, Y_1,\dots,Y_m), \qquad dU = \Phi\cdot dX .$$

Both vectors have $n = C+2+m$ entries. The phases exchange every listed amount freely, so in equilibrium they share one $\Phi$. Interfaces carry no energy, so the energies of the phases add, and $U^\alpha$ is homogeneous of degree one: $U^\alpha(cX)=c\,U^\alpha(X)$ for $c>0$. Every phase has $V^\alpha>0$.

The variance $F$ is the dimension of the set of potentials $\Phi$, near a given coexistence state, at which all $P$ phases remain in mutual equilibrium. If the vectors $X^1,\dots,X^P$ are linearly independent, then

$$\boxed{F = C + 2 + m - P}$$

Without further work, $m=0$ and $F=C-P+2$. Holding $r$ potentials fixed lowers $F$ by $r$ under a rank condition given in Section 4.

### 2. First derivation: Gibbs–Duhem relations in the space of potentials

**One relation for each phase.** Differentiating $U(cX)=c\,U(X)$ with respect to $c$ at $c=1$ gives $U=\Phi\cdot X$. Its differential is $dU=\Phi\cdot dX+X\cdot d\Phi$. Subtracting $dU=\Phi\cdot dX$ leaves the Gibbs–Duhem relation

$$X^\alpha\cdot d\Phi = S^\alpha dT - V^\alpha dp + \sum_i N_i^\alpha d\mu_i + \sum_k Z_k^\alpha dY_k = 0 .$$

**One surface for each phase.** Suppose that the Hessian of the energy density $U/V$, taken as a function of the densities $S/V$, $N_i/V$ and $Z_k/V$, is positive definite. The densities are then locally smooth functions of $(T,\mu,Y)$. So is the pressure, and phase $\alpha$ lives on a surface $p=p^\alpha(T,\mu,Y)$ in the $n$-dimensional space of potentials. By the Gibbs–Duhem relation,

$$dp^\alpha = \frac{1}{V^\alpha}\Big(S^\alpha dT+\sum_i N_i^\alpha d\mu_i+\sum_k Z_k^\alpha dY_k\Big).$$

A phase of fixed composition has such a surface too. Let its mole fractions be $x_i$, and take $m=0$. Equilibrium with respect to the amount of this phase requires $g(T,p)=\sum_i x_i\mu_i$, where $g$ is its molar Gibbs energy. Since $\partial g/\partial p=v>0$, this equation can be solved for $p$. Its differential, $-s\,dT+v\,dp=\sum_i x_i\,d\mu_i$, is again the Gibbs–Duhem relation.

**Intersection of the surfaces.** Coexistence means that all the functions

$$f^\alpha(\Phi)=p-p^\alpha(T,\mu,Y),\qquad \alpha=1,\dots,P,$$

vanish together. Their differentials are

$$df^\alpha=-\frac{X^\alpha\cdot d\Phi}{V^\alpha}.$$

The normals to the surfaces are therefore parallel to the vectors $X^\alpha$. If these are linearly independent, the implicit function theorem states that the common zeros form a smooth set of dimension $n-P$. This is the phase rule.

**Number of phases.** At most $n$ vectors in $n$ dimensions are linearly independent, so $P\le n$ under the stated condition. To see how special a violation is, add $-\varepsilon_\alpha V$ to the energy of each phase. This changes $p^\alpha$ into $p^\alpha+\varepsilon_\alpha$, and coexistence now requires

$$\big(f^1(\Phi),\dots,f^P(\Phi)\big)=(\varepsilon_1,\dots,\varepsilon_P).$$

For smooth $p^\alpha$, Sard's theorem says that the shifts $\varepsilon$ for which some solution has linearly dependent normals form a set of measure zero. For $P>n$ the normals are dependent at every solution, so a solution exists for no shifts outside that set. In this sense at most $n$ phases coexist generically, and this number is $C+2$ when $m=0$.

**A melting contact.** Consider a model contact between a metal A and a semiconductor B. It is assumed that the two solids do not dissolve in each other and that their melt mixes ideally. Here $C=2$, $m=0$ and $P=3$, so $F=1$: the three phases coexist along a line in the space of potentials.

Let $x$ be the mole fraction of B in the melt, and let lower-case $s$ and $v$ be molar quantities. The three Gibbs–Duhem relations are

$$s_A\,dT-v_A\,dp+d\mu_A=0,\qquad s_B\,dT-v_B\,dp+d\mu_B=0,$$

$$s_L\,dT-v_L\,dp+(1-x)\,d\mu_A+x\,d\mu_B=0 .$$

The first two give $d\mu_A$ and $d\mu_B$. Inserting them into the third yields

$$\frac{dT}{dp}=\frac{\Delta v}{\Delta s},\qquad \Delta s=s_L-(1-x)s_A-x s_B,\qquad \Delta v=v_L-(1-x)v_A-x v_B .$$

For numbers, assume melting temperatures $T_A$ = 1400 K and $T_B$ = 1700 K at a reference pressure $p_0$. Assume also constant melting entropies $\sigma_A$ = 10 J/(mol K) and $\sigma_B$ = 30 J/(mol K), and constant melting volumes $w_A$ = 0.6 cm³/mol and $w_B$ = 0.9 cm³/mol. The molar Gibbs energy of pure liquid $i$ then exceeds that of solid $i$ by

$$\Delta g_i=\sigma_i(T_i-T)+w_i(p-p_0).$$

Equality of chemical potentials gives $RT\ln(1-x)=-\Delta g_A$ and $RT\ln x=-\Delta g_B$. Eliminating $x$ leaves one equation for the line $T(p)$:

$$e^{-\Delta g_A/RT}+e^{-\Delta g_B/RT}=1 .$$

At $p=p_0$ its solution is $T$ = 1180 K, with $x$ = 0.202. For the slope, ideal mixing supplies

$$\Delta s=(1-x)\sigma_A+x\sigma_B-R\big[(1-x)\ln(1-x)+x\ln x\big],\qquad \Delta v=(1-x)w_A+x w_B .$$

The Gibbs–Duhem result is $dT/dp$ = 36.2 K/GPa at $p_0$. One potential can be chosen, and the others follow.

### 3. Second derivation: energy minimisation in the space of amounts

This derivation starts from the total amounts $X$ and asks how the potentials respond to them.

**Premises.** Each $U^\alpha$ is a smooth convex function, defined for independent variations of all $n$ amounts. Its Hessian $H^\alpha$ is positive semidefinite. Homogeneity makes $\nabla U^\alpha$ unchanged when a phase is scaled, so $H^\alpha X^\alpha=0$. It is assumed that $H^\alpha$ has no other null direction than $X^\alpha$. All $P$ phases are present in positive amount, and the $X^\alpha$ are linearly independent.

**Equilibrium.** The equilibrium energy is

$$\bar U(X)=\min\Big\{\sum_\alpha U^\alpha(X^\alpha)\ :\ \sum_\alpha X^\alpha=X\Big\}.$$

With $\Phi$ as the vector of Lagrange multipliers, the minimum obeys $\nabla U^\alpha(X^\alpha)=\Phi$ for every $\alpha$. Convexity makes this stationary point a minimum.

**Response to a change of the totals.** Differentiation of the equilibrium conditions gives the linear system

$$H^\alpha\,dX^\alpha=d\Phi\quad(\alpha=1,\dots,P),\qquad \sum_\alpha dX^\alpha=dX .$$

It has $(P+1)n$ equations for $(P+1)n$ unknowns. To show that it is nonsingular, set $dX=0$. Then

$$\sum_\alpha dX^\alpha\cdot H^\alpha dX^\alpha=d\Phi\cdot\sum_\alpha dX^\alpha=0 .$$

No term on the left is negative, so each vanishes. For a positive semidefinite matrix this implies $H^\alpha dX^\alpha=0$, hence $d\Phi=0$ and $dX^\alpha=c_\alpha X^\alpha$. The condition $\sum_\alpha c_\alpha X^\alpha=0$ and linear independence then force every $c_\alpha$ to vanish. The homogeneous system thus has no nonzero solution.

By the implicit function theorem, the $X^\alpha$ and $\Phi$ are smooth functions of $X$ near the given state. The same $P$ phases remain present for small changes of the totals.

**Counting the directions without response.** Along these solutions,

$$d\bar U=\sum_\alpha\Phi\cdot dX^\alpha=\Phi\cdot dX .$$

So $\Phi=\nabla\bar U$ and $d\Phi=K\,dX$, where $K$ is the Hessian of $\bar U$. Two observations identify the null space of $K$:

- If $K\,dX=0$, then $d\Phi=0$. Every $H^\alpha dX^\alpha$ vanishes, so $dX=\sum_\alpha c_\alpha X^\alpha$.
- If $dX=\sum_\alpha c_\alpha X^\alpha$, the choice $dX^\alpha=c_\alpha X^\alpha$, $d\Phi=0$ solves the linear system. Since the solution is unique, $K\,dX=0$.

The null space is the span of the $P$ vectors $X^\alpha$. It describes changes in the sizes of the phases at constant potentials. The rank–nullity theorem gives

$$\operatorname{rank}K=n-P .$$

Linear independence persists for small changes, so this rank is constant nearby. By the constant-rank theorem, the values of $\Phi$ reached from neighbouring totals form a smooth set of dimension $n-P$.

These are all the coexistence potentials near the given state. At a neighbouring potential where the phases coexist, phase sizes close to the original ones give neighbouring totals. Hence $F=n-P=C+2+m-P$.

**Number of phases.** Suppose an equilibrium state contains more than $n$ phases. Their vectors are linearly dependent: $\sum_\alpha c_\alpha X^\alpha=0$ with some $c_\alpha\ne0$. Change each phase from $X^\alpha$ to $(1+\tau c_\alpha)X^\alpha$. The totals stay fixed, and since $U^\alpha=\Phi\cdot X^\alpha$ the energy changes by $\tau\,\Phi\cdot\sum_\alpha c_\alpha X^\alpha=0$. The volume entries are positive, so the $c_\alpha$ have both signs, and increasing $\tau$ from zero eventually removes a phase. Repetition leaves a state with the same totals and energy whose phases are linearly independent. It contains at most $n$ phases.

**A contact with an explicit equilibrium energy.** Take a second model contact with $C=2$ and $m=0$. Its three phases are a metal-rich solid, an intermediate compound and a semiconductor-rich solid. Write $N=N_A+N_B$ and $W=aV+b_AN_A+b_BN_B$, and assume the energies

$$U^\alpha=\frac{S^2}{2W}+\frac{\kappa\,(V-v_\alpha N)^2+\lambda\,(N_B-x_\alpha N)^2}{2N},$$

with positive constants $a,b_A,b_B,\kappa,\lambda$. The preferred molar volumes $v_\alpha$ are positive, the preferred fractions $x_\alpha$ lie between 0 and 1, and the three vectors $(v_\alpha,1-x_\alpha,x_\alpha)$ are assumed linearly independent.

The Cauchy–Schwarz inequality gives

$$\sum_\alpha\frac{(S^\alpha)^2}{2W^\alpha}\ \ge\ \frac{S^2}{2W},$$

where the right-hand side contains the totals. Equality requires a common value of $S^\alpha/W^\alpha$. The second term of $U^\alpha$ vanishes when a phase has its preferred volume and composition. Both conditions can be met if $(V,N_A,N_B)$ is a combination of the three vectors with positive coefficients. For such totals,

$$\bar U=\frac{S^2}{2W},\qquad T=\frac{S}{W},\qquad p=\frac{aT^2}{2},\qquad \mu_i=-\frac{b_iT^2}{2}.$$

The Hessian is

$$K=\frac{1}{W}\,g\,g^{\mathsf T},\qquad g=(1,\,-aT,\,-b_AT,\,-b_BT)^{\mathsf T}.$$

It has rank 1, in agreement with $F=2-3+2$. All four potentials are functions of the single variable $T$.

### 4. Fixed potentials

Let $r$ of the potentials be held at given values, and let $\hat X^\alpha$ be the vector that remains when the $r$ conjugate amounts are struck from $X^\alpha$. Suppose that the $P$ vectors $\hat X^\alpha$ are still linearly independent.

In the first derivation, the fixed potentials add $r$ equations $d\Phi_j=0$ to the $P$ Gibbs–Duhem relations. All $P+r$ equations are then independent, and

$$F=C+2+m-P-r .$$

In the second derivation, each $U^\alpha$ is replaced by the minimum of $U^\alpha-\sum_j\Phi_jX_j$ over the $r$ struck amounts. The new function is convex and homogeneous of degree one in the other $n-r$ amounts. Its Hessian is the Schur complement of the struck block of $H^\alpha$. That block is positive definite, because $\hat X^\alpha\ne0$ keeps the null vector $X^\alpha$ out of it. The null space of the Schur complement is spanned by $\hat X^\alpha$, so the argument of Section 3 applies with $n-r$ in place of $n$.

For the melting contact at fixed pressure, the remaining columns have the determinant

$$\det\begin{pmatrix}s_A&1&0\\ s_B&0&1\\ s_L&1-x&x\end{pmatrix}=\Delta s .$$

With positive melting entropies and ideal mixing, $\Delta s>0$. The condition holds and $F=0$: at given pressure, the three phases meet at an isolated temperature. A one-component substance without further work has the same variance when three phases coexist at free pressure, since $1-3+2=0$. That state is its triple point.

The condition can fail. Let two phases of a binary system have the same composition, and let both $T$ and $p$ be fixed. The remaining vectors $(N_A^\alpha,N_B^\alpha)$ are then parallel, and the subtraction of $r=2$ is not justified at that state.

### 5. What each derivation assumes

**Both derivations** assume additive energies that are homogeneous of degree one, free exchange of every listed amount, and uniform potentials. A further work pair adds one to the variance if its $Z_k$ is exchanged freely and its $Y_k$ is therefore common to all phases. Both also require linearly independent $X^\alpha$ for the stated value of $F$.

**The first derivation** needs a smooth surface $p=p^\alpha(T,\mu,Y)$ for each phase. It covers phases of fixed composition, because the normal to their surface is still parallel to $X^\alpha$. Its limit on the number of phases is generic: it holds for all energy shifts outside a set of measure zero.

**The second derivation** needs convex energies with second derivatives, a single null direction in each Hessian, and independent variations of all amounts in every phase. As written, it therefore does not cover phases of fixed composition. Its statement on the number of phases needs no generic choice of energies, but it is a different statement: given totals can be realised at minimum energy by at most $n$ phases, even if more could coexist.

The two results meet in the matrix $K$. Since $K$ is symmetric, its range is orthogonal to its null space. Every change $d\Phi=K\,dX$ therefore satisfies $X^\alpha\cdot d\Phi=0$ for all $\alpha$. Energy minimisation thus returns the $P$ Gibbs–Duhem relations from which the first derivation began.